# Scale length of a symmetric double-gate channel and its monolayer limit: a numerical check

```python
"""
RESULT UNDER TEST
A symmetric double-gate channel has a slowest lateral decay length lam given by
    tan(t_s/(2 lam)) * tan(t_ox/lam) = eps_ox/eps_s,
and lam -> 2 t_ox/pi (not zero) when t_s -> 0 at fixed permittivities.

SYMBOLS
t_s, t_ox     channel thickness, thickness of each oxide (nm)
eps_s, eps_ox relative permittivities; k = 1/lam (1/nm)
phi_b         long-channel barrier above the source band edge (eV)
v_d           drain voltage (V); length = channel length (nm)
The independent road is a finite-volume solution of div(eps grad v) = 0,
both as a cross-section eigenproblem and as a full two-dimensional problem.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import csc_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve


def even_mismatch(k, t_s, t_ox, eps_s, eps_ox):
    a = t_s / 2
    return (eps_s * np.sin(k * a) * np.sin(k * t_ox)
            - eps_ox * np.cos(k * a) * np.cos(k * t_ox))


def odd_mismatch(k, t_s, t_ox, eps_s, eps_ox):
    a = t_s / 2
    return (eps_s * np.cos(k * a) * np.sin(k * t_ox)
            + eps_ox * np.sin(k * a) * np.cos(k * t_ox))


def scale_length(t_s, t_ox, eps_s, eps_ox):
    k_max = min(np.pi / t_s, np.pi / (2 * t_ox))
    k = brentq(even_mismatch, 1e-9 * k_max, k_max,
               args=(t_s, t_ox, eps_s, eps_ox), xtol=1e-15, rtol=1e-14)
    return 1 / k


def first_roots(function, args, k_top, count):
    grid = np.linspace(1e-6, k_top, 8001)
    val = function(grid, *args)
    spots = np.where(val[:-1] * val[1:] < 0)[0][:count]
    return np.array([brentq(function, grid[i], grid[i + 1], args=args)
                     for i in spots])


def cross_section(layers):
    """Half section from mid-channel to gate.
    Layer: (thickness, cells, vertical eps, lateral eps, screening density)."""
    step = np.concatenate([np.full(n, d / n) for d, n, _, _, _ in layers])
    vert = np.concatenate([np.full(n, e) for _, n, e, _, _ in layers])
    lat = np.concatenate([np.full(n, e) for _, n, _, e, _ in layers])
    scr = np.concatenate([np.full(n, s) for _, n, _, _, s in layers])
    size = len(step)
    stiff = np.zeros((size + 1, size + 1))
    mass = np.zeros(size + 1)
    for i in range(size):
        g = vert[i] / step[i]
        stiff[i, i] += g + scr[i] * step[i] / 2
        stiff[i + 1, i + 1] += g + scr[i] * step[i] / 2
        stiff[i, i + 1] -= g
        stiff[i + 1, i] -= g
        mass[i] += lat[i] * step[i] / 2
        mass[i + 1] += lat[i] * step[i] / 2
    y = np.concatenate([[0.0], np.cumsum(step)])
    return y[:-1], stiff[:-1, :-1], mass[:-1]


def numeric_lengths(layers, odd=False):
    _, stiff, mass = cross_section(layers)
    if odd:
        stiff, mass = stiff[1:, 1:], mass[1:]
    lam_squared = eigh(np.diag(mass), stiff, eigvals_only=True)[::-1]
    return np.sqrt(np.maximum(lam_squared, 0))


def simple_layers(t_s, t_ox, eps_s, eps_ox, n_s=20, n_ox=120):
    return [(t_s / 2, n_s, eps_s, eps_s, 0.0),
            (t_ox, n_ox, eps_ox, eps_ox, 0.0)]


# ---- rough typical inputs: monolayer dichalcogenide, high-permittivity oxide
t_s, t_ox, eps_s, eps_ox = 0.65, 5.0, 15.0, 16.0
eps_perp, gap = 6.0, 0.30
length, phi_b, v_low, v_high = 20.0, 0.40, 0.05, 0.60
mass_e, valleys, temp = 0.5, 2, 300.0
field_break, ox_barrier, ox_mass = 5.0, 1.5, 0.2
kt = sc.k * temp / sc.e
two_m = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18  # 1/(eV nm^2), free mass

# ---- scale-length equation, higher modes and odd modes
for case in [(t_s, t_ox, eps_s, eps_ox), (3.0, 2.0, 12.0, 4.0),
             (8.0, 1.0, 4.0, 20.0)]:
    fv = numeric_lengths(simple_layers(*case, n_s=120, n_ox=120))
    assert abs(fv[0] / scale_length(*case) - 1) < 2e-4
    even = 1 / first_roots(even_mismatch, case, 8.0, 3)
    assert len(even) == 3 and np.allclose(fv[:3], even, rtol=1e-3)
    odd = 1 / first_roots(odd_mismatch, case, 8.0, 2)
    fv_odd = numeric_lengths(simple_layers(*case, n_s=120, n_ox=120), True)
    assert len(odd) == 2 and np.allclose(fv_odd[:2], odd, rtol=1e-3)
    assert fv_odd[0] < fv[0]
    assert fv[0] > max(2 * case[1] / np.pi, case[0] / np.pi)

# ---- monolayer limit, approach to it, uniform-permittivity case
for ratio in (0.3, 1.0, 5.0):
    fv = numeric_lengths(simple_layers(1e-4, 1.0, ratio, 1.0))[0]
    assert abs(fv * np.pi / 2 - 1) < 1e-3
fv = numeric_lengths(simple_layers(2.0, 3.0, 7.0, 7.0, 60, 120))[0]
assert abs(fv - 8.0 / np.pi) < 1e-3
remainders = []
for a in (0.005, 0.0025):
    rest = scale_length(2 * a, 1.0, 3.0, 1.0) - 2 / np.pi * (1 + 3 * a)
    predicted = -2 / np.pi * 3 * (9 - 1) * np.pi**2 * a**3 / 12
    assert abs(rest / predicted - 1) < 0.05
    remainders.append(rest)
assert 7.6 < remainders[0] / remainders[1] < 8.4

# ---- square-root formula: where it holds, and why it fails when thin


def root_formula(t_s, t_ox, eps_s, eps_ox):
    return np.sqrt(eps_s * t_s * t_ox / (2 * eps_ox))


fv = numeric_lengths(simple_layers(2.0, 1.0, 400.0, 1.0, 60, 60))[0]
assert abs(fv / root_formula(2.0, 1.0, 400.0, 1.0) - 1) < 3e-3
thin = 0.05
no_lateral = [(thin / 2, 20, eps_s, eps_s, 0.0), (t_ox, 120, eps_ox, 0.0, 0.0)]
lam_no_lateral = numeric_lengths(no_lateral)[0]
lam_root_thin = root_formula(thin, t_ox, eps_s, eps_ox)
assert abs(lam_no_lateral / lam_root_thin - 1) < 5e-3
lam_thin = numeric_lengths(simple_layers(thin, t_ox, eps_s, eps_ox))[0]
assert lam_thin > 5 * lam_no_lateral

# ---- anisotropic channel and fixed sheet polarizability
lam = scale_length(t_s, t_ox, eps_s, eps_ox)
k = 1 / lam
limit = 2 * t_ox / np.pi
first_order = 2 / np.pi * (t_ox + eps_s * t_s / (2 * eps_ox))
lam_root = root_formula(t_s, t_ox, eps_s, eps_ox)
for thick, perp in ((t_s, eps_perp), (4.0, 5.0)):
    stretch = np.sqrt(eps_s / perp)
    aniso = scale_length(thick * stretch, t_ox, np.sqrt(eps_s * perp), eps_ox)
    fv = numeric_lengths([(thick / 2, 80, perp, eps_s, 0.0),
                          (t_ox, 120, eps_ox, eps_ox, 0.0)])[0]
    assert abs(fv / aniso - 1) < 3e-4
    if thick == t_s:
        lam_aniso = aniso
polar = eps_s * t_s / (2 * eps_ox)
k_sheet = brentq(lambda q: q * polar * np.sin(q * t_ox) - np.cos(q * t_ox),
                 1e-6, np.pi / (2 * t_ox))
lam_sheet = 1 / k_sheet
fv = numeric_lengths(simple_layers(1e-3, t_ox, eps_s * t_s / 1e-3, eps_ox))[0]
assert abs(fv / lam_sheet - 1) < 1e-3 and fv > 1.03 * limit

# ---- full two-dimensional solution, no exponential assumed


def centre_response(refine):
    """Mid-channel potential for unit source edge and zero drain edge."""
    y, stiff, mass = cross_section(
        simple_layers(t_s, t_ox, eps_s, eps_ox, 4 * refine, 60 * refine))
    nx = 200 * refine
    dx = length / nx
    edge = np.minimum(1.0, (t_s / 2 + t_ox - y) / t_ox)
    lap = diags([-1.0, 2.0, -1.0], [-1, 0, 1], shape=(nx - 1, nx - 1)) / dx**2
    matrix = (kron(lap, diags(mass)) + kron(identity(nx - 1),
                                            csc_matrix(stiff))).tocsc()
    rhs = np.zeros((nx - 1) * len(y))
    rhs[:len(y)] = mass * edge / dx**2
    inner = spsolve(matrix, rhs).reshape(nx - 1, len(y))[:, 0]
    return np.linspace(0, length, nx + 1), np.concatenate([[1.0], inner, [0.0]])


x_fine = np.linspace(0, length, 1001)


def barrier_profile(response, v_d):
    x, w = response
    energy = phi_b - phi_b * w - (phi_b + v_d) * w[::-1]
    return CubicSpline(x, energy)(x_fine)


coarse, fine = centre_response(1), centre_response(2)
w = CubicSpline(*fine)
lam_2d = 2.0 / np.arccosh((w(12.0) + w(16.0)) / (2 * w(14.0)))
assert abs(lam_2d / lam - 1) < 2e-3
ka, kt_ox = k * t_s / 2, k * t_ox
amp = 2 * eps_ox * np.cos(ka) / (k**2 * t_ox * (
    eps_s * t_s / 2 + eps_ox * t_ox * (np.cos(ka) / np.sin(kt_ox))**2))
amp_2d = w(12.0) * np.sinh(length / lam) / np.sinh((length - 12.0) / lam)
assert abs(amp_2d / amp - 1) < 3e-3


def lowering(lam_used, amp_used, v_d):
    left, right = amp_used * phi_b, amp_used * (phi_b + v_d)
    s = length / lam_used
    return np.sqrt(2 * left * right * np.cosh(s)
                   - left**2 - right**2) / np.sinh(s)


profile = barrier_profile(fine, v_high)
top_high = profile.max()
top_low = barrier_profile(fine, v_low).max()
top_shift = top_high - barrier_profile(coarse, v_high).max()
low_high, low_low = lowering(lam, amp, v_high), lowering(lam, amp, v_low)
assert abs(phi_b - low_high - top_high) < 2e-4
assert abs(phi_b - low_low - top_low) < 2e-4
assert abs(top_shift) < 1e-4
dibl = 1e3 * (top_low - top_high) / (v_high - v_low)
dibl_root = 1e3 * (lowering(lam_root, 1.0, v_high)
                   - lowering(lam_root, 1.0, v_low)) / (v_high - v_low)

# ---- neglected: van der Waals gap and mobile-charge screening
lam_gap = numeric_lengths([(t_s / 2, 20, eps_s, eps_s, 0.0),
                           (gap, 20, 1.0, 1.0, 0.0),
                           (t_ox, 120, eps_ox, eps_ox, 0.0)])[0]
k10 = 1 / (0.9 * lam)
q10 = eps_s * t_s * k10**2 - 2 * eps_ox * k10 / np.tan(k10 * t_ox)
e_over_eps0 = sc.e / sc.epsilon_0 * 1e9  # V nm
n10 = q10 * kt / e_over_eps0  # 1/nm^2
fv = numeric_lengths([(t_s / 2, 20, eps_s, eps_s, q10 / t_s),
                      (t_ox, 120, eps_ox, eps_ox, 0.0)])[0]
assert abs(fv / (0.9 * lam) - 1) < 5e-3
n_band = 2 * valleys * mass_e * two_m / 2 * kt / (2 * np.pi)  # 1/nm^2
n_top = n_band * np.log1p(np.exp(-top_high / kt))
u_crit = kt * np.log(1 / np.expm1(n10 / n_band))
source_rich = x_fine[np.argmax(profile > u_crit)]
drain_rich = length - x_fine[np.where(profile + v_high > u_crit)[0][-1]]

# ---- neglected: source-drain tunnelling and reflection


def transmission(energy, potential, step):
    """Lattice scattering; flat leads continue the two end values."""
    scale = mass_e * two_m * step**2
    th_s = np.arccos(1 - scale * (energy - potential[0]) / 2)
    th_d = np.arccos(1 - scale * (energy - potential[-1]) / 2)
    ahead, here = np.exp(1j * th_d), np.ones_like(energy, dtype=complex)
    for u in potential[::-1]:
        ahead, here = here, (2 + scale * (u - energy)) * here - ahead
    incoming = (here - ahead * np.exp(1j * th_s)) / (-2j * np.sin(th_s))
    return np.sin(th_d) / (np.sin(th_s) * np.abs(incoming)**2)


# Rectangular barrier: each raised node stands for one step of width.
box_step, box_height = 0.02, 0.3
box = np.full(101, box_height)
box[[0, -1]] = 0.0
box_width = np.count_nonzero(box) * box_step
e_test = np.array([0.05, 0.1, 0.2])
kap = np.sqrt(mass_e * two_m * (box_height - e_test))
t_box = 1 / (1 + box_height**2 * np.sinh(kap * box_width)**2
             / (4 * e_test * (box_height - e_test)))
assert np.allclose(transmission(e_test, box, box_step), t_box,
                   rtol=0.01, atol=0)
energy = np.linspace(0.001, top_high + 0.5, 1700)
trans = transmission(energy, profile, x_fine[1])
assert trans.max() < 1 + 1e-6
weight = trans * np.exp(-(energy - top_high) / kt)
current_ratio = trapezoid(weight, energy) / kt
below = energy <= top_high
tunnel_share = trapezoid(weight[below], energy[below]) / trapezoid(weight, energy)

# ---- neglected: oxide breakdown and gate tunnelling
layers = simple_layers(t_s, t_ox, eps_s, eps_ox)
y, stiff, mass = cross_section(layers)
shape = eigh(np.diag(mass), stiff)[1][:, -1]
shape = shape / shape[0]
mid = (shape[1:] + shape[:-1]) / 2
slope = np.diff(shape) / np.diff(y)
field = np.sqrt((k * mid)**2 + slope**2)[20:]
assert np.ptp(field) / field.mean() < 2e-3  # uniform over the oxide section
field_drain = 10 * amp * (phi_b + v_high) * field.mean()  # MV/cm
far = ox_barrier - (phi_b + v_high)
mean_root = 2 / 3 * (ox_barrier**1.5 - far**1.5) / (ox_barrier - far)
gate_log = -2 * t_ox * np.sqrt(ox_mass * two_m) * mean_root / np.log(10)

print(f"channel thickness = {t_s:.2f} nm; each oxide = {t_ox:.1f} nm")
print(f"relative permittivity: channel {eps_s:.0f}, oxide {eps_ox:.0f}")
print(f"channel length = {length:.0f} nm; temperature = {temp:.0f} K")
print(f"kT = {kt:.5f} eV; long-channel barrier = {phi_b:.2f} eV")
print(f"drain voltages = {v_low:.2f} and {v_high:.2f} V")
print(f"scale length, transcendental equation = {lam:.4f} nm")
print(f"scale length, 2D Laplace decay = {lam_2d:.4f} nm")
print(f"monolayer limit 2 t_ox/pi = {limit:.4f} nm")
print(f"first-order thin-channel value = {first_order:.4f} nm")
print(f"square-root formula = {lam_root:.4f} nm")
print(f"arguments: t_s/(2 lam) = {ka:.5f}, t_ox/lam = {kt_ox:.5f} rad")
print(f"tangents: {np.tan(ka):.5f} and {np.tan(kt_ox):.4f}")
print(f"eps_ox/eps_s = {eps_ox / eps_s:.5f}")
second = 1 / first_roots(even_mismatch, (t_s, t_ox, eps_s, eps_ox), 8.0, 2)[1]
first_odd = 1 / first_roots(odd_mismatch, (t_s, t_ox, eps_s, eps_ox), 8.0, 1)[0]
print(f"second even length = {second:.4f} nm; first odd = {first_odd:.4f} nm")
print("thickness (nm): scale length (nm), square-root formula (nm)")
for thick in (5.0, 2.0, 0.65, 0.2, 0.05):
    args = (thick, t_ox, eps_s, eps_ox)
    print(f"  {thick:.2f}: {scale_length(*args):.4f}, {root_formula(*args):.4f}")
print(f"0.05 nm channel, oxide lateral field removed: {lam_no_lateral:.4f} nm")
print(f"zero thickness, fixed sheet polarizability: {lam_sheet:.4f} nm")
print(f"lowest-mode amplitude: formula {amp:.4f}, 2D {amp_2d:.4f}")
print(f"thin-limit amplitude 8/pi^2 = {8 / np.pi**2:.4f}")
print(f"length/scale length = {length / lam:.3f}")
print(f"lowering, one mode: {low_low:.5f} and {low_high:.5f} eV")
print(f"barrier top, 2D: {top_low:.5f} and {top_high:.5f} eV")
print(f"grid-refinement shift of barrier top = {top_shift:.1e} eV")
print(f"drain-induced lowering, 2D = {dibl:.2f} mV/V")
print(f"same, square-root length and unit amplitude = {dibl_root:.3f} mV/V")
print(f"vertical channel permittivity {eps_perp:.0f}: {lam_aniso:.4f} nm")
print(f"vacuum gap {gap:.2f} nm on each side: {lam_gap:.4f} nm")
print(f"effective mass = {mass_e:.1f} m_e; valleys = {valleys}")
print(f"density that shortens scale length 10% = {n10 * 1e14:.2e} cm^-2")
print(f"upper estimate of density at barrier top, high drain = {n_top * 1e14:.2e} cm^-2")
print(f"carrier-rich ends: source {source_rich:.2f}, drain {drain_rich:.2f} nm")
print(f"quantum/classical thermal current = {current_ratio:.3f}")
print(f"share of current below barrier top = {tunnel_share:.3f}")
print(f"lowest-mode oxide field at drain = {field_drain:.2f} MV/cm")
print(f"rough oxide breakdown field, input = {field_break:.0f} MV/cm")
print(f"oxide barrier, input = {ox_barrier:.1f} eV; mass = {ox_mass:.1f} m_e")
print(f"log10 gate tunnelling probability at drain = {gate_log:.1f}")
print("finished without a failed check")
```

Output:

```
channel thickness = 0.65 nm; each oxide = 5.0 nm
relative permittivity: channel 15, oxide 16
channel length = 20 nm; temperature = 300 K
kT = 0.02585 eV; long-channel barrier = 0.40 eV
drain voltages = 0.05 and 0.60 V
scale length, transcendental equation = 3.3771 nm
scale length, 2D Laplace decay = 3.3767 nm
monolayer limit 2 t_ox/pi = 3.1831 nm
first-order thin-channel value = 3.3771 nm
square-root formula = 1.2343 nm
arguments: t_s/(2 lam) = 0.09624, t_ox/lam = 1.48054 rad
tangents: 0.09653 and 11.0497
eps_ox/eps_s = 1.06667
second even length = 1.1259 nm; first odd = 1.7017 nm
thickness (nm): scale length (nm), square-root formula (nm)
  5.00: 4.6916, 3.4233
  2.00: 3.7816, 2.1651
  0.65: 3.3771, 1.2343
  0.20: 3.2428, 0.6847
  0.05: 3.1980, 0.3423
0.05 nm channel, oxide lateral field removed: 0.3426 nm
zero thickness, fixed sheet polarizability: 3.3765 nm
lowest-mode amplitude: formula 0.8569, 2D 0.8571
thin-limit amplitude 8/pi^2 = 0.8106
length/scale length = 5.922
lowering, one mode: 0.03754 and 0.05589 eV
barrier top, 2D: 0.36245 and 0.34408 eV
grid-refinement shift of barrier top = 9.8e-06 eV
drain-induced lowering, 2D = 33.39 mV/V
same, square-root length and unit amplitude = 0.229 mV/V
vertical channel permittivity 6: 3.3780 nm
vacuum gap 0.30 nm on each side: 3.4185 nm
effective mass = 0.5 m_e; valleys = 2
density that shortens scale length 10% = 2.63e+11 cm^-2
upper estimate of density at barrier top, high drain = 1.79e+07 cm^-2
carrier-rich ends: source 0.72, drain 0.26 nm
quantum/classical thermal current = 1.040
share of current below barrier top = 0.135
lowest-mode oxide field at drain = 2.54 MV/cm
rough oxide breakdown field, input = 5 MV/cm
oxide barrier, input = 1.5 eV; mass = 0.2 m_e
log10 gate tunnelling probability at drain = -9.8
finished without a failed check
```
